# Spin Projection by Gauss–Legendre Quadrature Compared with Löwdin's Product Projector: a program that tests the result

```python
# Spin projection by a beta integral, Gauss-Legendre exactness, Lowdin product.
# R(b)=exp(-i b Sy/hbar), d^S_MM(b)=<SM|R|SM>, x=cos b, m=|M|, Pi_M = Sz projector.
# Claim: P_S = Pi_M (2S+1)/2 int dx d^S_MM R Pi_M; the n-point Gauss-Legendre rule
# is exact iff n >= floor((S+Smax)/2)+1; P_S equals Lowdin's product over S' != S.
# c_n(S,T) = factor the n-point rule for spin S puts on spin T; sigma = singular
# values of the alpha-beta orbital overlap. Spin matrices are in units of hbar.
import numpy as np, sympy as sp, scipy.sparse as sps
from math import comb, factorial, floor, pi
from functools import lru_cache
from scipy.linalg import expm, eigh, block_diag
from scipy.sparse.linalg import expm_multiply
from scipy.special import roots_jacobi
from scipy.integrate import quad
from scipy.constants import physical_constants as pc, hbar
from numpy.polynomial.legendre import leggauss
from pyscf import gto, scf, fci
scf.hf.MUTE_CHKFILE = True
aJ = pc['Hartree energy'][0]*1e18
bohr = pc['Bohr radius'][0]

def d_sum(S, M, x):
    m = abs(M); k = round(S-m); p = round(S+m); c2 = (1+x)/2; s2 = (1-x)/2
    return c2**m*sum((-1)**j*comb(p, j)*comb(k, j)*c2**(k-j)*s2**j for j in range(k+1))

@lru_cache(None)
def d_def(S, b):  # matrix exponential, rows M = S, S-1, ...
    ms = S-np.arange(round(2*S)+1)
    Jp = np.diag(np.sqrt(S*(S+1)-ms[1:]*(ms[1:]+1)), 1)
    return expm(-b*(Jp-Jp.T)/2)

def c_def(n, S, T, M):
    x, w = leggauss(n); i, j = round(S-M), round(T-M)
    return (2*S+1)/2*sum(wg*d_def(S, b)[i, i]*d_def(T, b)[j, j] for b, wg in zip(np.arccos(x), w))

nmin = lambda S, Smax: floor((S+Smax)/2)+1

# explicit sum against the matrix exponential
for tS in range(11):
    for tM in range(-tS, tS+1, 2):
        for b in (0.4, 1.7, 2.9):
            i = (tS-tM)//2
            assert abs(d_sum(tS/2, tM/2, np.cos(b))-d_def(tS/2, b)[i, i]) < 1e-12
# Rodrigues form, leading coefficient, orthogonality (symbolic)
X = sp.symbols('x')
for tm in range(4):
    q = [sp.expand(sum((-1)**j*comb(k+tm, j)*comb(k, j)*((1+X)/2)**(k-j)*((1-X)/2)**j
                       for j in range(k+1))) for k in range(4)]
    for k in range(4):
        f = sp.expand((1-X)**k*(1+X)**(k+tm))
        rod = sp.Rational((-1)**k, 2**k*factorial(k))*(sp.diff(f, X, k) if k else f)
        assert sp.expand(rod-(1+X)**tm*q[k]) == 0
        assert sp.Poly(q[k], X).LC() == sp.Rational(comb(2*k+tm, k), 2**k)
        for l in range(k+1):
            F = sp.Poly(sp.expand(((1+X)/2)**tm*q[k]*q[l]), X).integrate()
            assert F.eval(1)-F.eval(-1) == (sp.Rational(2, 2*k+tm+1) if k == l else 0)
# exactness, first error, bound
for tM in range(5):
    for tS in range(tM, 9, 2):
        for tT in range(tM, 21, 2):
            for n in range(1, 6):
                S, T, M = tS/2, tT/2, tM/2; D = (tS+tT)//2
                c = c_def(n, S, T, M); dl = float(tS == tT)
                assert abs(c) <= 2*S+1+1e-12
                if D <= 2*n-1: assert abs(c-dl) < 1e-11
                if D == 2*n:
                    err = (tS+1)*comb(tS, (tS-tM)//2)*comb(tT, (tT-tM)//2)/((2*n+1)*comb(2*n, n)**2)
                    assert abs(c-dl+err) < 1e-11
# the bare S=0 beta integral does not annihilate |1,0>
leak = np.array([quad(lambda b: 0.5*np.sin(b)*d_def(1.0, b)[i, 1], 0, pi)[0] for i in range(3)])
assert abs(np.linalg.norm(leak)-pi/4) < 1e-10 and abs(leak[1]) < 1e-12

class Fock:  # N electrons, K orbitals, spin orbital index p + K*spin
    def __init__(s, K, N):
        dim = 4**K; idx = np.arange(dim); cnt = np.array([bin(i).count('1') for i in idx])
        s.cr = []
        for p in range(2*K):
            src = idx[((idx >> p) & 1) == 0]
            s.cr.append(sps.csr_matrix(((-1.0)**cnt[src & ((1 << p)-1)], (src | (1 << p), src)), shape=(dim, dim)))
        s.sel = np.where(cnt == N)[0]; s.dim = dim
        s.Sp = sum(s.op(p, p+K) for p in range(K))
        s.sz = (cnt[s.sel & (2**K-1)]-cnt[s.sel >> K])/2
        s.S2 = (s.Sp.T@s.Sp).toarray()+np.diag(s.sz*(s.sz+1))
        s.G = (s.Sp-s.Sp.T).tocsc()
    def op(s, p, q): return (s.cr[p]@s.cr[q].T).tocsr()[s.sel][:, s.sel]
    def det(s, C):
        v = np.zeros(s.dim); v[0] = 1
        for i in range(C.shape[1]): v = sum(C[P, i]*(s.cr[P]@v) for P in range(C.shape[0]))
        return v[s.sel]
    def rot(s, b, v): return expm_multiply(-b/2*s.G, v)
    def proj(s, M):  # eigenprojectors of S^2 in the M block
        blk = np.where(s.sz == M)[0]; e, V = eigh(s.S2[np.ix_(blk, blk)])
        t = np.round(np.sqrt(1+4*np.abs(e))-1)/2
        return blk, {S: V[:, t == S]@V[:, t == S].T for S in sorted(set(t))}

def lowdin(S2, S, remove, v):
    for T in remove: v = (S2@v-T*(T+1)*v)/(S*(S+1)-T*(T+1))
    return v

# operator identities in many-electron spaces
for K, N in ((4, 4), (4, 5), (5, 5)):
    F = Fock(K, N); Smax = min(N, 2*K-N)/2; lam, V = eigh(-0.5j*F.G.toarray())
    for M in sorted(set(F.sz)):
        if M < -0.5: continue
        blk, P = F.proj(M); m = abs(M); B = V[blk]
        assert list(P) == list(np.arange(m, Smax+0.1))
        def Q(S, x, w):
            return sum((2*S+1)/2*wg*d_sum(S, M, xg)*((B*np.exp(-1j*np.arccos(xg)*lam))@B.conj().T)
                       for xg, wg in zip(x, w))
        for S in P:
            n = nmin(S, Smax)
            assert abs(Q(S, *leggauss(n))-P[S]).max() < 1e-11
            if n > 1: assert np.linalg.norm(Q(S, *leggauss(n-1))-P[S], 2) > 1e-2
            xj, wj = roots_jacobi(floor((S+Smax-2*m)/2)+1, 0, 2*m)
            assert abs(Q(S, xj, wj/(1+xj)**(2*m))-P[S]).max() < 1e-10
            L = lowdin(F.S2[np.ix_(blk, blk)], S, [T for T in P if T != S], np.eye(len(blk)))
            assert abs(L-P[S]).max() < 1e-11
# M=1/2 determinant with one doubly occupied orbital: highest spin drops to 3/2
rng = np.random.default_rng(1)
Ca = np.linalg.qr(rng.normal(size=(5, 3)))[0]
Cb = np.linalg.qr(np.column_stack([Ca[:, 0], rng.normal(size=5)]))[0]
sg = np.linalg.svd(Ca.T@Cb)[1]; v = F.det(block_diag(Ca, Cb)); blk, P = F.proj(0.5)
for b in (0.5, 2.2):
    assert abs(v@F.rot(b, v)-np.cos(b/2)*np.prod(np.cos(b/2)**2+sg**2*np.sin(b/2)**2)) < 1e-11
assert abs(v[blk]@P[2.5]@v[blk]) < 1e-12 and abs(v[blk]@P[1.5]@v[blk]-(1-sg[1]**2)/comb(3, 1)) < 1e-12
assert abs(v@F.S2@v-0.75-np.sum(1-sg**2)) < 1e-12

# worked example: linear H6, UHF/STO-3G
R = 200e-12; K = 6
mol = gto.M(atom=[('H', (0, 0, i*R/bohr)) for i in range(K)], unit='Bohr', basis='sto-3g', verbose=0)
mf = scf.UHF(mol); mf.chkfile = None; mf.conv_tol = 1e-11
mf.kernel(dm0=np.array([np.diag([1., 0]*3), np.diag([0, 1.]*3)])); assert mf.converged
stable = mf.stability(return_status=True)[2]
e, U = eigh(mol.intor('int1e_ovlp')); Xo = U*e**-0.5@U.T; Xi = U*e**0.5@U.T
h = Xo@mf.get_hcore()@Xo; En = mol.energy_nuc()
g = np.einsum('abcd,ap,bq,cr,ds->pqrs', mol.intor('int2e'), Xo, Xo, Xo, Xo, optimize=True)
Ca, Cb = (Xi@mf.mo_coeff[s][:, :3] for s in (0, 1)); C = block_diag(Ca, Cb)
sg = np.linalg.svd(Ca.T@Cb)[1]
hs = np.kron(np.eye(2), h)
gs = np.einsum('ab,cd,pqrs->apbqcrds', np.eye(2), np.eye(2), g).reshape((2*K,)*4)
def kernel(b):  # overlap and local energy from orbitals alone
    c, s = np.cos(b/2), np.sin(b/2); C2 = np.kron([[c, -s], [s, c]], np.eye(K))@C
    O = C.T@C2; r = C2@np.linalg.solve(O, C.T)
    two = np.einsum('pqrs,qp,sr->', gs, r, r)-np.einsum('pqrs,sp,qr->', gs, r, r)
    return np.linalg.det(O), En+np.sum(hs*r.T)+two/2
def gl(S, n):
    x, w = leggauss(n); k = np.array([kernel(b) for b in np.arccos(x)])
    a = (2*S+1)/2*w*d_sum(S, 0, x)*k[:, 0]
    return a.sum(), a@k[:, 1]/a.sum()
F = Fock(K, 6); rk = range(K)
E = [[F.op(p, q)+F.op(p+K, q+K) for q in rk] for p in rk]
he = h-0.5*np.einsum('pqqs->ps', g)
H = sum(he[p, q]*E[p][q]+0.5*E[p][q]@sum(g[p, q, r, s]*E[r][s] for r in rk for s in rk)
        for p in rk for q in rk).toarray()+En*np.eye(len(F.sel))
Spd = F.Sp.toarray(); assert abs(H@Spd-Spd@H).max() < 1e-11
v = F.det(C); blk, P = F.proj(0); vb = v[blk]; Hb = H[np.ix_(blk, blk)]; Sb = F.S2[np.ix_(blk, blk)]
assert abs(v@H@v-mf.e_tot) < 1e-9
ev, W = eigh(Hb); cis = fci.direct_spin1.FCI(); cis.conv_tol = 1e-12; cis.verbose = 0
assert abs(ev[0]-cis.kernel(h, g, K, (3, 3), ecore=En)[0]) < 1e-7 and abs(W[:, 0]@Sb@W[:, 0]) < 1e-8
assert abs(v@F.S2@v-np.sum(1-sg**2)) < 1e-10
print(f"hbar = {hbar:.6e} J s; hartree = {aJ:.6f} aJ")
print(f"H6 spacing = {R*1e12:.0f} pm; determinants: all M {len(v)}, M=0 {len(blk)}")
print(f"UHF internally stable: {stable}")
print("sigma =", np.round(sg, 6), "; 1-sigma^2 =", np.round(1-sg**2, 6))
print(f"<S^2>/hbar^2 = {v@F.S2@v:.6f}")
print(f"E_UHF = {mf.e_tot*aJ:.6f} aJ = {mf.e_tot:.6f} hartree")
print(f"E_FCI(STO-3G) = {ev[0]*aJ:.6f} aJ = {ev[0]:.6f} hartree")
for n in (1, 2):
    for xg, wg in zip(*leggauss(n)):
        b = np.arccos(xg); o, ek = kernel(b); rv = F.rot(b, v)
        assert abs(o-v@rv) < 1e-10 and abs(o*ek-v@H@rv) < 1e-9
        assert abs(o-np.prod((1+xg)/2+sg**2*(1-xg)/2)) < 1e-12
        print(f"n={n}: x={xg:+.6f} w={wg:.4f} beta={b:.6f} rad overlap={o:.6f} eps={ek*aJ:.6f} aJ")
w = {}; ES = {}
for S in range(4):
    n = nmin(S, 3); w[S], ES[S] = gl(S, n); lv = lowdin(Sb, S, [T for T in range(4) if T != S], vb)
    assert abs(w[S]-vb@P[S]@vb) < 1e-10 and abs(ES[S]-vb@Hb@P[S]@vb/(vb@P[S]@vb)) < 1e-9
    assert abs(ES[S]-vb@Hb@lv/(vb@lv)) < 1e-9 and abs(gl(S, n-1)[0]-w[S]) > 1e-3
    print(f"S={S}: points {n}, w_S={w[S]:.6f}, E_S={ES[S]*aJ:.6f} aJ")
assert abs(sum(w.values())-1) < 1e-10 and abs(sum(w[S]*ES[S] for S in w)-mf.e_tot) < 1e-9
assert abs(w[3]-np.prod(1-sg**2)/comb(6, 3)) < 1e-12 and ES[0] > ev[0]
print(f"E_0 = {ES[0]:.6f} hartree; prod(1-sigma^2)/C(6,3) = {np.prod(1-sg**2)/comb(6,3):.6f}")
print(f"E_UHF-E_FCI = {(mf.e_tot-ev[0])*aJ:.6f} aJ; E_0-E_FCI = {(ES[0]-ev[0])*aJ:.6f} aJ")
# vector level: two-point rule against a 40-point rule in beta itself
xb, wb = leggauss(40); bb = pi*(xb+1)/2
fine = sum(pi/4*wg*np.sin(b)*F.rot(b, v) for b, wg in zip(bb, wb))
two = sum(wg/2*F.rot(np.arccos(xg), v) for xg, wg in zip(*leggauss(2)))
out = np.linalg.norm(fine[F.sz != 0])
assert abs(fine[blk]-two[blk]).max() < 1e-10 and abs(two[blk]-P[0]@vb).max() < 1e-10 and out > 0.1
print(f"bare S=0 integral on UHF: norm in M=0 {np.linalg.norm(fine[blk]):.6f}, outside {out:.6f}")
print(f"bare S=0 integral on |1,0>: components {np.round(leak, 6)}, norm {np.linalg.norm(leak):.6f}")
# truncated singlet filters f: norm = <UHF|f|UHF>, which can be negative, and
# E = <UHF|H f|UHF>/<UHF|f|UHF>, a one-sided ratio. A truncated f is not idempotent,
# so E is not the energy expectation value of the filtered state f|UHF>.
c1 = [c_def(1, 0.0, float(T), 0.0) for T in range(4)]; w1, E1 = gl(0, 1)
assert abs(E1-sum(c1[T]*w[T]*ES[T] for T in w)/sum(c1[T]*w[T] for T in w)) < 1e-9
print("GL n=1 factors S'=0..3:", np.round(c1, 4)+0.0)
print(f"GL n=1: norm {w1:.6f}, E={E1*aJ:.6f} aJ, E-E_0={(E1-ES[0])*aJ:.6f} aJ")
for k in (1, 2, 3):
    lv = lowdin(Sb, 0, range(1, k+1), vb); Ek = vb@Hb@lv/(vb@lv)
    fa = [np.prod([1-T*(T+1)/(j*(j+1)) for j in range(1, k+1)]) for T in range(4)]
    assert abs(vb@Hb@lv-sum(fa[T]*w[T]*ES[T] for T in w)) < 1e-9
    print(f"Lowdin {k} factor(s): factors S'=0..3:", np.round(fa, 4)+0.0)
    print(f"  norm {vb@lv:.6f}, E={Ek*aJ:.6f} aJ, E-E_0={(Ek-ES[0])*aJ:.6f} aJ")
print(f"S'=10, S=M=0: GL n=2 factor {c_def(2, 0.0, 10.0, 0.0):.4f}, "
      f"Lowdin 3-factor {np.prod([1-110/(j*(j+1)) for j in (1, 2, 3)]):.1f}")
print(f"count for Smax=50, S=M=0: GL points {nmin(0, 50)}, Lowdin factors {len(range(1, 51))}")
print("all good")
```

Output:

```
hbar = 1.054572e-34 J s; hartree = 4.359745 aJ
H6 spacing = 200 pm; determinants: all M 924, M=0 400
UHF internally stable: True
sigma = [0.405839 0.289714 0.10611 ] ; 1-sigma^2 = [0.835295 0.916066 0.988741]
<S^2>/hbar^2 = 2.740101
E_UHF = -12.292256 aJ = -2.819490 hartree
E_FCI(STO-3G) = -12.413031 aJ = -2.847192 hartree
n=1: x=+0.000000 w=2.0000 beta=1.570796 rad overlap=0.159585 eps=-12.505713 aJ
n=2: x=-0.577350 w=1.0000 beta=2.186276 rad overlap=0.020853 eps=-12.904760 aJ
n=2: x=+0.577350 w=1.0000 beta=0.955317 rad overlap=0.525312 eps=-12.354681 aJ
S=0: points 2, w_S=0.273083, E_S=-12.375683 aJ
S=1: points 3, w_S=0.462094, E_S=-12.314579 aJ
S=2: points 3, w_S=0.226995, E_S=-12.192852 aJ
S=3: points 4, w_S=0.037828, E_S=-12.013798 aJ
E_0 = -2.838626 hartree; prod(1-sigma^2)/C(6,3) = 0.037828
E_UHF-E_FCI = 0.120775 aJ; E_0-E_FCI = 0.037348 aJ
bare S=0 integral on UHF: norm in M=0 0.522573, outside 0.607831
bare S=0 integral on |1,0>: components [-0.55536  0.       0.55536], norm 0.785398
GL n=1 factors S'=0..3: [ 1.   0.  -0.5  0. ]
GL n=1: norm 0.159585, E=-12.505713 aJ, E-E_0=-0.130030 aJ
Lowdin 1 factor(s): factors S'=0..3: [ 1.  0. -2. -5.]
  norm -0.370050, E=-11.966411 aJ, E-E_0=0.409272 aJ
Lowdin 2 factor(s): factors S'=0..3: [1. 0. 0. 5.]
  norm 0.462225, E=-12.227600 aJ, E-E_0=0.148083 aJ
Lowdin 3 factor(s): factors S'=0..3: [1. 0. 0. 0.]
  norm 0.273083, E=-12.375683 aJ, E-E_0=-0.000000 aJ
S'=10, S=M=0: GL n=2 factor -0.2675, Lowdin 3-factor -7644.0
count for Smax=50, S=M=0: GL points 26, Lowdin factors 50
all good
```
